# Choosing transport grids to find the shortest channel at fixed off-current

A ballistic transport calculation asks for three samplings: a step along the channel, a set of energies, and a set of transverse wavevectors. To find the shortest channel, converge the off-current in all three, increase the length until the current first falls to its target, and refine that crossing. For a two-dimensional channel of width \(W\), the current is

\[
\frac{I}{W}=\frac{ge}{h\lambda_{\rm th}}\int_0^\infty dE\,T(E)\left[F_{-1/2}\!\left(\frac{\mu-E}{kT}\right)-F_{-1/2}\!\left(\frac{\mu-eV_D-E}{kT}\right)\right]. \tag{1}
\]

Here \(E\) is the longitudinal energy measured from the source band edge, \(T(E)\) the transmission, \(g\) the spin-valley degeneracy, \(\mu\) the source Fermi energy and \(V_D\) the drain bias. In \(kT\), \(T\) is the temperature. For the MoS2-like example below, a target of 100 pA/µm gives \(L_*=13.2\) nm (250 bohr) with single-mode electrostatics. Keeping all electrostatic modes of the same idealized geometry gives 14.5 nm, a change far larger than the grid error.

## The barrier whose length is varied

The sheet lies midway between two gates, each behind an oxide of thickness \(t_{ox}\) and relative permittivity \(\varepsilon_{ox}\). Its in-plane dielectric response is set by \(\varepsilon_s t_s\), its relative permittivity times its thickness, and mobile charge in the off-state channel is neglected. Far from the contacts the gates hold the band edge at \(U_0\).

In the oxide the deviation \(U-U_0=p(y)q(x)\) obeys Laplace's equation. Choose \(q''=q/\Lambda^2\), so that \(p''=-p/\Lambda^2\). Vanishing at the upper gate gives \(p=\sin[(t_{ox}-y)/\Lambda]\) for \(y>0\). Gauss's law at the sheet balances its in-plane flux against flux into two oxides:

\[
\varepsilon_s t_s\,\frac{p(0)}{\Lambda^2}+2\varepsilon_{ox}p'(0^+)=0 .
\]

Since \(p'(0^+)=-\cos(t_{ox}/\Lambda)/\Lambda\), division by \(\sin(t_{ox}/\Lambda)\) yields

\[
\cot\frac{t_{ox}}{\Lambda}=\frac{\varepsilon_s t_s}{2\varepsilon_{ox}\Lambda}. \tag{2}
\]

The root with \(0<t_{ox}/\Lambda<\pi/2\) has the longest decay length. The basic model keeps this mode alone and requires \(U(0)=0\), \(U(L)=-eV_D\). With \(a=U_0\), \(b=U_0+eV_D\) and \(l=L/\Lambda\),

\[
U=U_0-\frac{a\sinh[(L-x)/\Lambda]+b\sinh(x/\Lambda)}{\sinh l}. \tag{3}
\]

Write the subtracted term as \(Ae^{x/\Lambda}+Be^{-x/\Lambda}\), where

\[
A=\frac{b-ae^{-l}}{2\sinh l},\qquad B=\frac{ae^l-b}{2\sinh l}.
\]

Its derivative vanishes at \(e^{2x/\Lambda}=B/A\), where its value is \(2\sqrt{AB}\). The product is found from

\[
(b-ae^{-l})(ae^l-b)=2ab\cosh l-a^2-b^2 .
\]

The barrier top and its lowering \(\delta\) are therefore

\[
U_{\rm top}=U_0-\delta,\qquad
\delta=\frac{\sqrt{2ab\cosh l-a^2-b^2}}{\sinh l}
\simeq2\sqrt{ab}\,e^{-L/2\Lambda}. \tag{4}
\]

The last form holds for \(l\gg1\). The maximum lies at \(x>0\) when \(B>A\), or \(a\cosh l>b\); it lies at \(x<L\) because \(b\ge a\).

A longer channel has a barrier at least as high at every shared \(x\). To see this, let \(D\) be the longer-channel profile minus the shorter one. It obeys \(D''=D/\Lambda^2\), vanishes at the source, and is nonnegative at the shorter channel's drain, because no profile falls below \(-eV_D\). A negative interior minimum would need \(D''\ge0\) while \(D/\Lambda^2<0\), which is impossible. The same argument applied to \(U+eV_D\) proves the lower bound just used. Classical over-barrier current therefore cannot rise with length. Interference prevents this from being a proof for wave transmission, so the length must be scanned.

## The longitudinal step

Let \(C=\hbar^2/2m_0\), with \(m_x,m_y\) in units of the electron mass \(m_0\). For masses uniform throughout contacts and channel,

\[
\psi''=-q^2\psi,\qquad q^2=\frac{m_x(E-U)}{C}.
\]

Divide the channel into slabs of width \(d\), each with the potential at its midpoint. Starting from the outgoing drain wave, \(\psi=1,\ \psi'=ik_R\), step towards the source:

\[
\begin{aligned}
\psi(x-d)&=\cos(qd)\,\psi(x)-\frac{\sin(qd)}q\,\psi'(x),\\
\psi'(x-d)&=q\sin(qd)\,\psi(x)+\cos(qd)\,\psi'(x).
\end{aligned}
\]

Under the barrier \(q=i\kappa\) and the functions become hyperbolic. The required solution grows in the stepping direction, so rounding errors do not overwhelm it.

At the source \(\psi=Ae^{ik_Lx}+Be^{-ik_Lx}\), where \(A,B\) now denote wave amplitudes. Adding \(\psi(0)=A+B\) and \(\psi'(0)/(ik_L)=A-B\) gives

\[
A=\frac12\left[\psi(0)+\frac{\psi'(0)}{ik_L}\right],\qquad
T(E)=\frac{k_R}{k_L|A|^2}. \tag{5}
\]

The second expression is transmitted flux over incident flux: \(\mathrm{Im}(\psi^*\psi')\) is conserved and equals \(k_R\) at the drain, while the incident part is \(k_L|A|^2\).

Midpoint sampling makes the linear potential error odd within a slab. Its product with the constant part of the wavefunction factors integrates to zero. What remains is of order \(d^3\), from the linear variation of those factors and from the curvature of \(U\). Summing over \(L/d\) slabs gives an error of order \(d^2\). Halving the step should thus reduce the error fourfold.

At \(L=12\) nm, transmissions at 0.05, 0.30, 0.50 and 0.70 eV with 1600 slabs were tested against direct integration of the wave equation and agreed within 0.1%.

## The transverse wavevectors

For a wide channel, sum the flux over states entering from the source and subtract the flux from the drain. The transmission is the same in both directions, and \(v_xdk_x=dE/\hbar\), so

\[
\frac IW=\frac{ge}{h}\int dE\,T(E)\int\frac{dk_y}{2\pi}(f_S-f_D).
\]

The total energy is \(E+Ck_y^2/m_y\). With \(s^2=Ck_y^2/(m_ykT)\) and \(\eta=(\mu-E)/kT\),

\[
\int\frac{dk_y}{2\pi}f_S
=\frac1{2\pi}\sqrt{\frac{m_ykT}{C}}\int_{-\infty}^{\infty}\frac{ds}{1+e^{s^2-\eta}}
=\frac{F_{-1/2}(\eta)}{\lambda_{\rm th}},
\]

where

\[
F_{-1/2}(\eta)=\frac1{\sqrt\pi}\int_{-\infty}^{\infty}\frac{ds}{1+e^{s^2-\eta}},
\qquad
\lambda_{\rm th}=\sqrt{\frac{4\pi C}{m_ykT}}. \tag{6}
\]

The drain term is the same with \(\mu\) replaced by \(\mu-eV_D\), which proves (1). As a test, a direct flux integral over \(k_x,k_y\) at 12 nm agreed with (1) to one part in \(10^5\).

When current flows several \(kT\) above \(\mu\), the integrand is nearly \(e^{-s^2}\). Poisson summation then gives, for a uniform grid of spacing \(\Delta s\) containing \(s=0\),

\[
\Delta s\sum_n e^{-(n\Delta s)^2}
=\sqrt\pi\left(1+2e^{-\pi^2/\Delta s^2}+\cdots\right).
\]

Even \(\Delta s=1\) leaves a relative error near \(10^{-4}\). In wavevector this spacing is \(2\sqrt\pi/\lambda_{\rm th}\), or 0.58 nm\(^{-1}\) in the example. If the transverse period is \(c\), the zone has length \(2\pi/c\), so this requires about \(\sqrt\pi\lambda_{\rm th}/c\) points. A rough period of 0.32 nm gives 34. Degenerate current or narrow features in \(k_y\) require a finer grid.

A narrow ribbon with hard side walls has discrete modes \(k_y=n\pi/W\), \(n\ge1\). For nondegenerate carriers, with \(\alpha=C\pi^2/(m_ykTW^2)\ll1\),

\[
\sum_{n\ge1}e^{-\alpha n^2}\simeq\frac12\left(\sqrt{\frac\pi\alpha}-1\right).
\]

Relative to the wide-channel term, the change is \(-\sqrt{\alpha/\pi}=-\lambda_{\rm th}/(2W)\). It is \(-3.0\%\) for \(W=100\) nm.

## The energy window and the current split

A window around the two Fermi levels can miss most of the off-current. It must extend above the barrier top, even when that top lies many \(kT\) above \(\mu\). For a step transmission and nondegenerate carriers, stopping at \(E_c\) loses the fraction \(e^{-(E_c-U_{\rm top})/kT}\) of the over-barrier current; a margin of \(10kT\) loses about \(5\times10^{-5}\).

Call current with \(E<U_{\rm top}\) tunnelling and current with \(E>U_{\rm top}\) over-barrier. The dividing energy is longitudinal. If a calculation tabulates total energy at each \(k_y\), the division must be placed at \(U_{\rm top}+Ck_y^2/m_y\). A single cut at total energy \(U_{\rm top}\) would count some tunnelling electrons as over-barrier ones.

Below the top use \(E=U_{\rm top}\sin^2\theta\), with \(dE=U_{\rm top}\sin2\theta\,d\theta\). This turns the source threshold, where \(T\propto\sqrt E\), into a smooth function and concentrates points near both ends. Above it use \(E=U_{\rm top}+kTv^2\), with \(dE=2kTv\,dv\).

## Two limits that check the answer

**Classical transmission.** Set \(T(E)=0\) below the top and 1 above it. For nondegenerate carriers \(F_{-1/2}(\eta)\simeq e^\eta\), and the energy integral gives

\[
I_{\rm th}/W=\frac{gekT}{h\lambda_{\rm th}}
e^{(\mu-U_{\rm top})/kT}\left(1-e^{-eV_D/kT}\right). \tag{7}
\]

Let \(I_\infty\) be this current at \(U_{\rm top}=U_0\). Then \(I_{\rm th}=I_\infty e^{\delta/kT}\), so the target permits \(\delta=kT\ln(I_{\rm off}/I_\infty)\). Inserting this in the long-channel form of (4) gives

\[
L_{\rm cl}\simeq2\Lambda\ln\frac{2\sqrt{U_0(U_0+eV_D)}}{kT\ln(I_{\rm off}/I_\infty)}. \tag{8}
\]

If \(I_{\rm off}\le I_\infty\), no finite length meets the target classically; a higher gate barrier is needed.

**A parabolic top.** Near the maximum, (3) gives \(U''=-\delta/\Lambda^2\). Matching this to \(-m\omega^2\), where \(m=m_xm_0\), yields

\[
\hbar\omega=\sqrt{\frac{2C\delta}{m_x\Lambda^2}} .
\]

Let \(\epsilon=E-U_{\rm top}\), \(\nu=\epsilon/\hbar\omega\), and let \(\xi\) be distance from the top in units of \(\sqrt{\hbar/m\omega}\). The wave equation is \(\psi''+(\xi^2+2\nu)\psi=0\). Its transmitted wave behaves as \(\xi^{i\nu-1/2}e^{i\xi^2/2}\). Continue it through the upper half-plane to negative \(\xi\). This term is first the decaying and then the dominant exponential, so its coefficient is retained. On the left it is the reflected wave, with magnitude multiplied by \(e^{-\pi\nu}\). Reflection over transmission is thus \(e^{-2\pi\nu}\), and \(T=1/(1+e^{-2\pi\nu})\).

Divide the thermal current by its classical value. With \(z=2\pi\nu\) and \(r=\hbar\omega/(2\pi kT)\),

\[
\frac I{I_{\rm th}}
=r\int_{-\infty}^{\infty}\frac{e^{-rz}}{1+e^{-z}}\,dz
=\frac{\pi r}{\sin\pi r},\qquad 0<r<1. \tag{9}
\]

The integral follows by closing a rectangle between \(\mathrm{Im}\,z=0\) and \(2\pi\), around the pole at \(i\pi\). The estimate requires the current to come from energies where the top is nearly parabolic. It fails as \(r\to1\), where deep tunnelling dominates the integral.

## Worked example

Take \(m_x=m_y=0.5\), \(g=4\), \(U_0=0.60\) eV, \(\mu=0.05\) eV, \(V_D=0.50\) V and 300 K. The sheet has \(\varepsilon_s=15\), \(t_s=0.65\) nm; each oxide has \(\varepsilon_{ox}=20\), \(t_{ox}=4\) nm. Equation (2) gives \(\Lambda=2.70\) nm, and (6) gives \(\lambda_{\rm th}=6.09\) nm.

The classical floor is 0.379 pA/µm. The allowed lowering is \(25.85\ln(100/0.379)=144\) meV, and (8) gives

\[
L_{\rm cl}\simeq5.40\ln(1.625/0.144)=13.1\ \text{nm}.
\]

The full expression for \(\delta\) gives 13.04 nm. The wave calculation falls from 397 pA/µm at 12 nm to 47.8 at 14 nm. Solving for zero of \(\ln(I/I_{\rm off})\) in the bracket found by the scan gives 13.22 nm. Currents sampled every 1 nm from 6 to 30 nm decreased throughout; this supports the first crossing but does not exclude structure between samples.

At 13.22 nm the barrier is lowered by 139 meV. The classical current is \(0.379e^{139.3/25.85}=83\) pA/µm. The wave result contains 31 pA/µm of tunnelling and 69 of over-barrier current. Reflection removes 14 from the classical value while tunnelling adds 31, a net gain of 17. The length cost is therefore only 0.19 nm: a tunnelling share does not measure the extra length by itself. Equation (9) has \(\hbar\omega=54\) meV and predicts a ratio of 1.21, close to \(100/83=1.20\).

With \(m_y\), \(\mu\), the barrier and the bias held fixed, lighter transport masses give:

| \(m_x\) | \(L_*\) (nm) | Tunnelling |
|---|---:|---:|
| 0.5 | 13.22 | 31% |
| 0.2 | 13.54 | 54% |
| 0.1 | 14.18 | 74% |

At \(m_x=0.1\), (4) gives \(\delta=117\) meV and a classical current of 35 pA/µm. Multiplication by the factor 2.53 from (9) gives 89, against the target of 100. The parabolic estimate is less accurate here.

The swing, the gate voltage per decade of current, is 73 mV against the thermal 59.5 mV. Differentiating (4) at fixed length gives \(dU_{\rm top}/dU_0\simeq1-\delta(a+b)/(2ab)=0.82\), hence \(59.5/0.82\simeq73\) mV. Loss of gate control explains most of the increase.

## When to stop refining

Near \(L_*\) the current falls by 0.440 decades/nm, so

\[
|\Delta L|\simeq\frac{|\Delta I|/I}{0.440\ln10\ \text{nm}^{-1}} .
\]

A 1% current error costs about 0.01 nm. With 100, 200 and 400 slabs the currents are 100.055, 100.011 and 100.000 pA/µm, with observed order 2.00. Even 100 slabs, a step of 0.13 nm, cost less than 0.001 nm. Doubling the 64 energy points in each interval changed the current by less than \(10^{-14}\) of its value at fixed slabs. Such fast convergence belongs to this smooth barrier; narrow resonances would need more points.

The energy range matters more. The top lies \((461-50)/25.85=16kT\) above \(\mu\), so a \(10kT\) margin puts the upper limit near \(\mu+26kT\).

Check feasibility before searching. Lowering \(U_0\) to 0.45 eV gives 125 pA/µm at 60 nm, and the search found no solution up to that length. Classically, 100 pA/µm requires \(U_0>0.600-0.144=0.456\) eV.

## Comparison with a real device

The masses, permittivities and gate stack are rough typical values for monolayer MoS2 and HfO2. The contact density, \(2.2\times10^{13}\) cm\(^{-2}\), is high. A strong idealization is an equipotential metal wall through the whole stack at each contact. In that geometry the lowest mode has weight 1.27, not 1; (4) predicts an extra \(2\Lambda\ln1.27=1.3\) nm, and the all-mode calculation gives 14.5 nm. Spacers and doped extensions would change the profile again. The sheet is also taken as infinitely thin and in direct contact with the oxide. Giving it its 0.65 nm thickness with a rough out-of-plane permittivity of 6 moves the all-mode length to 14.6 nm; an added 0.3 nm gap of permittivity 1 on each side of the thin sheet moves it to 15.7 nm, so the interface matters as much as the higher modes. The single-mode drain-edge field in the sheet is 4.0 MV/cm (2.6 with all modes). The drain-side oxide field averages 2.8 MV/cm across the oxide and, in the single mode, reaches 4.1 MV/cm at the gate, below but not far from a rough HfO2 breakdown field of 5 MV/cm. Where gate and metal wall meet at a right angle, however, the field grows as \(2b/(\pi e r)\) at distance \(r\) and exceeds 5 MV/cm within about 1.4 nm of the drain corner and, with \(a\) in place of \(b\), within about 0.8 nm of the source corner, so a real device needs spacers at both.

Other changes are measured from 13.2 nm, one at a time. Operation at 85 °C, with \(\mu\) and \(U_0\) fixed, requires 18.2 nm; holding the contact density fixed instead of \(\mu\) gives 18.0 nm. Two-band dispersion with a rough 1.8 eV gap adds about 0.02 nm when \(k_y\) is coupled in; applied to the longitudinal wavevector alone it adds only 0.001 nm. The channel valence edge stays at or below \(U_0-1.8=-1.2\) eV, while the drain conduction edge is at \(-0.5\) eV, so band-to-band tunnelling is closed by 0.7 eV. A single-mode semiclassical estimate of contact charge shifts the band edge by at most 1.4 meV, and by only 0.2 meV at the barrier top. A wave-mechanical density gives 0.6 meV at the top, about 2% in classical current; higher modes raise the largest local shift to several meV but leave the top almost unchanged.

For scattering, a rough mobility of 50 cm²/Vs gives diffusivity \(D_n\) and free path \(\ell=2D_n/v_T=3.4\) nm, where \(v_T\) is the mean forward thermal speed. Counting only the 1.6 nm on the drain side in which the barrier falls by \(kT\) gives a factor \(3.4/(3.4+1.6)=0.68\) and, applied to the whole current, 12.9 nm. This understates the effect, because carriers also scatter while climbing the source side. The diffusive current is set by \(\int e^{(U-U_{\rm top})/kT}dx=2.9\) nm, so interpolation between ballistic and diffusive flow gives \(3.4/(3.4+2.9)=0.54\) and a channel of about 12.65 nm. This crude estimate omits phonon-assisted tunnelling, which could act the other way. Interface traps, contact barriers and the higher Q valleys of MoS2 are also omitted; the last would add several per cent to the current if they lie only about 0.1 eV above the K valleys.

For this device, then, a finer grid is no substitute for better electrostatics and the correct operating temperature. The numerical output lists the remaining values.

## Calculated quantities

```
sheet permittivity 15.0; thickness 0.65 nm
oxide permittivity 20.0; thickness 4.0 nm
masses x, y: 0.50, 0.50 m_e
spin-valley degeneracy: 4
gate barrier U0: 0.60 eV
source Fermi energy: 0.05 eV
drain bias: 0.50 V
temperature: 300.0 K; kT: 25.852 meV
target current: 100.0 pA/um
electrostatic decay length: 2.7012 nm
transverse thermal wavelength: 6.086 nm
contact sheet density: 2.234e+13 cm^-2
current at 8 nm: 4.281e+05 pA/um
current at 10 nm: 7803.6 pA/um
current at 12 nm: 396.76 pA/um
current at 14 nm: 47.793 pA/um
current at 16 nm: 10.723 pA/um
current at 20 nm: 1.871 pA/um
shortest channel: 13.2229 nm = 249.88 bohr
barrier top there: 0.46069 eV
barrier lowering there: 139.31 meV
tunnelling current: 30.662 pA/um
over-barrier current: 69.338 pA/um
classical current there: 82.995 pA/um
classical shortest channel: 13.0358 nm
length cost of wave transmission: 0.1871 nm
current slope: 0.4404 decades/nm
swing: 73.19 mV/decade
thermal swing limit: 59.53 mV/decade
current with 100 slabs: 100.0554225 pA/um
current with 200 slabs: 100.0110733 pA/um
current with 400 slabs: 100.0000009 pA/um
observed slab order: 2.002
estimated relative slab error: 3.69e-05
relative energy-grid change: 6.77e-15
refined-grid shortest channel: 13.222876 nm
length change on refinement: 2.73e-05 nm
60 nm current: 0.3761 pA/um
classical long-channel floor: 0.3791 pA/um
60 nm current, U0=0.45 eV: 124.60 pA/um
mass 0.1 m_e: L 14.182 nm, tunnel 73.5 %
mass 0.2 m_e: L 13.535 nm, tunnel 53.9 %
mass 0.4 m_e: L 13.270 nm, tunnel 34.8 %
mass 0.5 m_e: L 13.223 nm, tunnel 30.7 %
shortest channel at 358.15 K: 18.205 nm
lowest-mode wall weight: 1.2685
shortest channel, all 150 grid modes: 14.509 nm
shortest channel, two-band: 13.224 nm
rough mobility 50 cm2/Vs; free path 3.40 nm
kT layer 1.62 nm; scattering factor 0.677
shortest channel with that factor: 12.850 nm
largest contact-charge shift: 1.40 meV
finite-width change at 100 nm: -3.04 %
drain-edge in-plane field: 4.04 MV/cm
average drain-side oxide field: 2.75 MV/cm
rough gap 1.8 eV; band-to-band margin 0.70 eV
```
